\section{Infinite-mass walls and Dirac billiards}

Charge carriers of one valley $\tau=\pm1$ obey the two-dimensional Dirac Hamiltonian
\begin{equation}
H_\tau=v\,\boldsymbol{\sigma}\cdot\mathbf p+\tau M(\mathbf r)\,\sigma_z ,\qquad \mathbf p=-i\hbar\nabla ,
\end{equation}
with $M=0$ inside a region and $M>0$, measured as an energy, outside it. The spinor is $(\psi_1,\psi_2)$. For $\tau=+1$ its components are the amplitudes on sublattices $A$ and $B$; for $\tau=-1$ the sublattices are interchanged, apart from phases. This choice of basis gives both valleys the same kinetic term and opposite masses. The valleys are not coupled, and spin contributes a factor 2 to the number of states.

\subsection*{Problem 1: the boundary condition}

A straight wall has the outward normal $\mathbf n=(\cos\alpha,\sin\alpha)$. Find the ratio $\psi_2/\psi_1$ at the wall for $M\to\infty$, and show that no current crosses it.

\paragraph{Solution.} Let $s$ run along $\mathbf n$ and $t$ along the tangent $(-\sin\alpha,\cos\alpha)$. Then
\begin{equation}
\partial_x\mp i\partial_y=e^{\mp i\alpha}(\partial_s\mp i\partial_t).
\end{equation}
Outside, take $\psi\propto e^{-\kappa s+iqt}$ with $\kappa>0$. The two rows of $H_\tau\psi=E\psi$ become
\begin{align}
\tau M\psi_1+i\hbar v\,e^{-i\alpha}(\kappa-q)\psi_2&=E\psi_1,\\
i\hbar v\,e^{i\alpha}(\kappa+q)\psi_1-\tau M\psi_2&=E\psi_2 .
\end{align}
They are compatible if $(\hbar v)^2(\kappa^2-q^2)=M^2-E^2$, and the first row gives
\begin{equation}
\frac{\psi_2}{\psi_1}=i e^{i\alpha}\,\frac{\tau M-E}{\hbar v(\kappa-q)} .
\end{equation}
At fixed $E$ and $q$, $\hbar v\kappa/M\to1$ as $M\to\infty$. Since the spinor is continuous at the wall, the interior solution obeys
\begin{equation}
\boxed{\;\frac{\psi_2}{\psi_1}=i\tau e^{i\alpha}\;}
\end{equation}
The normal current density is
\begin{equation}
j_n=v\,\psi^\dagger(\boldsymbol\sigma\cdot\mathbf n)\psi
=2v\,\mathrm{Re}\left(\psi_1^*e^{-i\alpha}\psi_2\right)
=2v|\psi_1|^2\,\mathrm{Re}(i\tau)=0 .
\end{equation}

\subsection*{Problem 2: the strip}

Find the spectrum of a strip $0<x<W$ that is infinite along $y$.

\paragraph{Solution.} Put $\psi\propto e^{iqy}$ and $\varepsilon=E/(\hbar v)$. The Dirac equation reads
\begin{equation}
\psi_1'=q\psi_1+i\varepsilon\psi_2,\qquad
\psi_2'=-q\psi_2+i\varepsilon\psi_1 .
\end{equation}
The normal angle is $\alpha=\pi$ at $x=0$ and $\alpha=0$ at $x=W$. The combinations
\begin{equation}
u=\psi_2+i\tau\psi_1,\qquad w=\psi_2-i\tau\psi_1
\end{equation}
therefore satisfy $u(0)=0$ and $w(W)=0$. Differentiation gives
\begin{equation}
u'=-(q+\tau\varepsilon)w,\qquad w'=(\tau\varepsilon-q)u,\qquad
u''=-(\varepsilon^2-q^2)u .
\end{equation}
If $q+\tau\varepsilon=0$, then $u$ is constant and hence zero; $w$ is then constant and zero as well. Otherwise $w(W)=0$ means $u'(W)=0$. For $\varepsilon^2\le q^2$ the solution with $u(0)=0$ is a hyperbolic sine or a linear function, whose slope has no zero. For $\varepsilon^2-q^2=k^2>0$, $u=\sin kx$ requires $\cos kW=0$. Thus
\begin{equation}
k_n=\frac{(n+\frac12)\pi}{W},\qquad
E=\pm\hbar v\sqrt{q^2+k_n^2},\qquad n=0,1,2,\dots
\end{equation}
The smallest $|E|$ is $\pi\hbar v/(2W)$, at $q=0$ and $n=0$, so the gap is
\begin{equation}
\Delta_{\rm strip}=\frac{\pi\hbar v}{W}.
\end{equation}

\subsection*{Problem 3: the disk}

Derive the level condition for a disk of radius $R$ and identify its lowest positive level.

\paragraph{Solution.} In polar coordinates $\partial_x\pm i\partial_y=e^{\pm i\varphi}(\partial_r\pm\frac{i}{r}\partial_\varphi)$. With $k=|E|/(\hbar v)$, the Bessel recurrences give the regular solution
\begin{equation}
\psi_1=J_m(kr)e^{im\varphi},\qquad
\psi_2=i\,\mathrm{sgn}(E)\,J_{m+1}(kr)e^{i(m+1)\varphi}.
\end{equation}
The curvature of the wall does not change the boundary condition. The decaying outer solution has $\psi_1\propto K_m(\kappa r)e^{im\varphi}$, with $\hbar v\kappa=\sqrt{M^2-E^2}$, and
\begin{equation}
\frac{\psi_2}{\psi_1}=ie^{i\varphi}\,\frac{\hbar v\kappa}{E+\tau M}\,
\frac{K_{m+1}(\kappa R)}{K_m(\kappa R)}\;\longrightarrow\; i\tau e^{i\varphi}
\qquad(M\to\infty),
\end{equation}
because the ratio of the $K$ functions tends to 1. For $E>0$ this yields
\begin{equation}
\boxed{\;J_m(kR)=\tau J_{m+1}(kR),\qquad m\in\mathbb Z\;}
\end{equation}
For $E<0$, $\tau$ is replaced by $-\tau$. Since $J_{-n}=(-1)^nJ_n$, the map $m\to-m-1$ also turns the condition for $\tau$ into that for $-\tau$. Hence the two valleys have equal spectra, and each spectrum is symmetric about $E=0$.

There is no level at $E=0$. There $\psi_1\propto r^me^{im\varphi}$ requires $m\ge0$ for regularity, while $\psi_2\propto r^{-m-1}e^{i(m+1)\varphi}$ requires $m\le-1$. One component vanishes, and the boundary condition removes the other.

For the lowest level, take $\tau=+1$ and write $x=kR$. The values $m=l\ge0$ give $J_l=J_{l+1}$, and $m=-l-1$ gives $J_l=-J_{l+1}$. Let $j_{l,p}$ be the $p$th positive zero of $J_l$. The expansion
\begin{equation}
\frac{J_{l+1}(x)}{J_l(x)}=\sum_{p=1}^{\infty}\frac{2x}{j_{l,p}^2-x^2}
\end{equation}
increases from 0 to $\infty$ on $0<x<j_{l,1}$, so it equals $+1$ once there and never $-1$. Because $j_{l,p}$ grows with $l$, the ratio at fixed $x<j_{l,1}$ falls when $l$ is raised, and the crossing moves to larger $x$. The lowest level therefore has $l=0$:
\begin{equation}
J_0(x_1)=J_1(x_1),\qquad x_1=1.435,\qquad E_1=\frac{\hbar v x_1}{R}.
\end{equation}
It has $m=0$ for $\tau=+1$ and $m=-1$ for $\tau=-1$. With spin it holds four states.

\subsection*{Problem 4: the perimeter term}

Let $N(K)$ count the levels with $0<E<\hbar vK$ in one valley and for one spin. Show that its smooth part has no term proportional to perimeter times $K$, for the strip and for the disk.

\paragraph{Solution.} \emph{Strip.} Per unit length, the allowed interval of $q$ has width $2\sqrt{K^2-k_n^2}$ and state density $1/(2\pi)$. The set $k_n$ with $n\ge0$ is half of the symmetric set with $n\in\mathbb Z$. Poisson summation then gives
\begin{align}
\frac{N}{\ell}&=\frac1{2\pi}\sum_{\substack{n\in\mathbb Z\\|k_n|<K}}\sqrt{K^2-k_n^2}\\
&=\frac{W}{2\pi^2}\sum_{j\in\mathbb Z}(-1)^j\int_{-K}^{K}\sqrt{K^2-p^2}\,e^{2ijWp}\,dp\\
&=\frac{WK^2}{4\pi}+\frac{K}{2\pi}\sum_{j=1}^{\infty}\frac{(-1)^j}{j}J_1(2jWK).
\end{align}
The first term is the area term. Since $|J_1(z)|\le Cz^{-1/2}$ for a constant $C$, the sum contributes at most of order $K^{1/2}$. The coefficient of the perimeter term, which would grow as $K$, is zero.

\emph{Disk.} Set $x=KR$, $\nu=l+\frac12$ and
\begin{equation}
\Phi(\nu)=\sqrt{x^2-\nu^2}-\nu\arccos\frac{\nu}{x},\qquad
\frac{\partial\Phi}{\partial\nu}=-\beta,\qquad \beta=\arccos\frac{\nu}{x}.
\end{equation}
Debye's formula for $x\to\infty$ at fixed $\nu/x<1$ gives $J_l$ and $J_{l+1}$ a common leading amplitude and the factors $\cos(\Phi\pm\frac{\beta}{2}-\frac{\pi}{4})$, with the upper sign for $J_l$. Hence
\begin{align}
J_l-J_{l+1}&\propto\sin\left(\Phi-\tfrac{\pi}{4}\right)\sin\tfrac{\beta}{2},\\
J_l+J_{l+1}&\propto\cos\left(\Phi-\tfrac{\pi}{4}\right)\cos\tfrac{\beta}{2}.
\end{align}
Both families of levels together obey
\begin{equation}
\Phi(\nu)=\frac{\pi}{2}\left(n+\frac12\right),\qquad n=0,1,2,\dots
\end{equation}
The numbering follows from Problem 3. The ratio $J_{l+1}/J_l$ crosses $+1$ once before $j_{l,1}$, and crosses $-1$ and $+1$ once each between successive zeros of $J_l$. So $2p-1$ levels lie below $j_{l,p}$. McMahon's formula $j_{l,p}\simeq(p+\frac l2-\frac14)\pi$ puts $\Phi(\nu)$ at $(p-\frac12)\pi$ there, which leaves room for the same number of levels.

For each $\nu$ the count is the integer part of $2\Phi/\pi+\frac12$. This equals $2\Phi/\pi$ plus a sawtooth of zero mean. The smoothed semiclassical count uses these phases for all $\nu<x$ and replaces the sawtooth by its mean. The values $\nu=\frac12,\frac32,\dots$ are midpoints of unit intervals, so replacing the sum by an integral creates no endpoint term of order $x$:
\begin{equation}
\overline N=\frac2\pi\int_0^x\Phi(\nu)\,d\nu
=\frac2\pi\left(\frac{\pi x^2}{4}-\frac{\pi x^2}{8}\right)
=\frac{(KR)^2}{4}=\frac{\pi R^2K^2}{4\pi}.
\end{equation}
This is the area term, and the term linear in $KR$ vanishes.

\subsection*{Problem 5: a graphene disk}

A graphene disk of radius 20 nm is modelled by an infinite-mass wall and an assumed Dirac velocity of 10⁶ m/s. Find its gap, compare it with that of a strip as wide as the disk's diameter, and estimate the number of states between zero energy and 0.4 eV.

\paragraph{Solution.} The energy scale is $\hbar v/R=32.9$ meV. For $\tau=+1$, the first roots for four values of $m$ give
\begin{center}
\begin{tabular}{ccc}
$m$ & $kR$ & $E$ (meV)\\ \hline
$0$ & 1.435 & 47.2\\
$1$ & 2.630 & 86.6\\
$-1$ & 3.113 & 102\\
$2$ & 3.769 & 124
\end{tabular}
\end{center}
By the symmetry of the spectrum, the gap is
\begin{equation}
\Delta_{\rm disk}=2E_1=\frac{2x_1\hbar v}{R}=94.4\ \text{meV}.
\end{equation}
A strip with $W=2R$ has the gap $\pi\hbar v/(2R)=51.7$ meV. The ratio $\Delta_{\rm disk}/\Delta_{\rm strip}=4x_1/\pi=1.83$ is independent of $v$ and $R$.

With $E_c$ the upper energy, two valleys and two spins multiply the smoothed count by 4:
\begin{equation}
4\overline N=\left(\frac{E_cR}{\hbar v}\right)^2=148.
\end{equation}
The energies and the state number belong to the model with the assumed velocity; both gaps scale as $v/R$.